# Choosing the Tunnelling Path: Least Action or Shortest Join

A calculation of band-to-band tunnelling in a gated device needs a rule for the path along which the decay constant is integrated. One possible setting takes the shortest join between the valence-band and conduction-band turning contours. Another solves for the path of least action. The choice enters an exponent: in the GaAs example below, at one chosen energy, the two settings give tunnelling exponentials that differ by a factor of about five, and they select paths at different depths of the same body, one at a gate and one at the mid-plane. Over most of the tunnelling window of that device the two settings agree.

## What the path integral represents

Let \(E\) be the electron energy and \(E_v(\mathbf r)\), \(E_c(\mathbf r)=E_v(\mathbf r)+E_g\) the local band edges, with a uniform gap \(E_g\). Define

\[
w(\mathbf r)=E-E_v(\mathbf r),\qquad u=w/E_g .
\]

The electron is in the valence band where \(w<0\), in the conduction band where \(w>E_g\), and in the forbidden region between. The model is an isotropic two-band Hamiltonian in the \(xy\) plane, with no momentum out of the plane:

\[
H=\begin{pmatrix}E_c & \hbar v(k_x-ik_y)\\ \hbar v(k_x+ik_y) & E_v\end{pmatrix},\qquad \mathbf k=-i\nabla .
\]

Take a decaying solution \(\psi=\mathbf a\,e^{-S}\) with real \(S\) and a slowly varying two-component amplitude \(\mathbf a\). Then \(-i\nabla e^{-S}=i(\nabla S)e^{-S}\), so to leading order \(\mathbf k\) is replaced by \(i\nabla S\). A nonzero \(\mathbf a\) requires \(\det(H-E)=0\):

\[
(E-E_c)(E-E_v)=\hbar^2v^2(k_x^2+k_y^2)=-\hbar^2v^2|\nabla S|^2 .
\]

Since \(E-E_c=w-E_g\), this is \(w(E_g-w)=\hbar^2v^2|\nabla S|^2\). The velocity follows from the band-edge mass \(m\). Near the conduction edge \(E-E_v\approx E_g\), so \(E-E_c\approx\hbar^2v^2k^2/E_g\). Equating this to \(\hbar^2k^2/2m\) gives \(v^2=E_g/2m\). The result is the eikonal equation

\[
|\nabla S|=\kappa,\qquad \kappa^2=\frac{2m\,w(E_g-w)}{\hbar^2E_g}=k_0^2\,u(1-u),\qquad k_0=\frac{\sqrt{2mE_g}}{\hbar}.
\]

The decay constant vanishes at both band edges and is largest at midgap, where it equals \(k_0/2\). The approximation needs \(|\nabla\kappa|\ll\kappa^2\). This fails close to the contours, where \(\kappa\to0\), and is only weakly met along a slow stretch at small \(\kappa\). The exponent survives at leading order, but factors multiplying the exponential are not determined here.

## Why the smallest action matters

Set \(S=0\) on the valence contour \(w=0\). For any path from that contour to a point \(\mathbf r\),

\[
S(\mathbf r)=\int\nabla S\cdot d\mathbf l\;\le\;\int|\nabla S|\,ds=\int\kappa\,ds .
\]

Equality holds when the path follows \(\nabla S\). Thus \(S(\mathbf r)\) is the least value of \(\int\kappa\,ds\). Where two families of paths meet, the smaller \(S\) is kept because its exponential is the larger. The amplitude at the conduction contour is governed by the smallest \(S\) found there, and the transmission, being quadratic in the amplitude, by \(e^{-2S}\).

It follows that every trial path, the shortest join included, gives an upper bound on the least action and so a lower bound on the leading exponential.

## When the two settings agree

In a uniform field let \(F\) be the force on the electron in eV/nm, so that \(|\nabla u|=F/E_g\) everywhere. On any path \(ds\ge du/|\nabla u|\), hence

\[
L\ge\frac{E_g}{F},\qquad S\ge\frac{k_0E_g}{F}\int_0^1\sqrt{u(1-u)}\,du .
\]

A straight line along the field reaches both bounds, so here the settings coincide. With \(u=\sin^2\theta\), \(du=2\sin\theta\cos\theta\,d\theta\), the integral is

\[
\int_0^{\pi/2}2\sin^2\theta\cos^2\theta\,d\theta=\frac12\int_0^{\pi/2}\sin^2 2\theta\,d\theta=\frac{\pi}{8}.
\]

Because \(k_0=E_g/\hbar v\), the exponent is \(2S=\pi E_g^2/(4\hbar vF)\). For \(E_g=1.42\) eV, \(\hbar v=0.879\) eV nm and \(F=0.12\) eV/nm (1.2 MV/cm) it is 15.01. Numerical integration of the one-dimensional two-band wave equation gives \(-\ln T=15.01\) as well, \(T\) being the transmission.

More generally, let \(u\) rise steadily along two paths, with slope \(u'=du/ds\). Then

\[
L=\int_0^1\frac{du}{u'},\qquad S=k_0\int_0^1\frac{\sqrt{u(1-u)}}{u'}\,du .
\]

If one path is steeper at every value of \(u\), it is both shorter and lower in action. The two orderings can disagree only if the slope curves \(u'(u)\) cross.

## When they disagree

Write the action as a length times an average over that length:

\[
S=k_0LM,\qquad M=\frac1L\int_0^L\sqrt{u(1-u)}\,ds .
\]

A longer path 2 beats a shorter path 1 when \(M_2/M_1<L_1/L_2\). The factor \(M\) is small when much of the length lies near a band edge and the middle of the gap is crossed quickly.

A second soluble case shows the size of the effect. Let \(u=t^2\), with \(t=s/L\), as in a uniformly depleted layer whose field vanishes at the valence contour. Then

\[
M=\int_0^1t\sqrt{1-t^2}\,dt=\left[-\tfrac13(1-t^2)^{3/2}\right]_0^1=\frac13 ,
\]

against \(\pi/8=0.393\) for a uniform field. The parabolic path may be longer by a factor of up to \((\pi/8)/(1/3)=1.18\) and still have the lower action.

## What fast marching does

On a square grid of step \(h\), let \(a\) and \(b\) be the smaller accepted neighbour values along \(x\) and \(y\), and let \(f=\kappa h\). Upwind differences turn the eikonal equation into

\[
(S-a)^2+(S-b)^2=f^2
\;\Rightarrow\;
2S^2-2(a+b)S+a^2+b^2-f^2=0 .
\]

The discriminant simplifies through \((a+b)^2-2(a^2+b^2)=-(a-b)^2\). The larger root is needed because the front arrives after both neighbours:

\[
S=\tfrac12\left[a+b+\sqrt{2f^2-(a-b)^2}\right].
\]

This root is at least \(\max(a,b)\) when the square root is at least \(|a-b|\), that is, when \(|a-b|\le f\). Otherwise the front comes from one side and \(S=\min(a,b)+f\). In either case a new value is never below the neighbours used to make it. The smallest trial value on the grid therefore cannot be lowered later and may be accepted at once. A heap supplies that value, and each node is accepted once.

The band edges need two measures. First, \(\kappa\) starts as a square root of the distance from a contour, \(\kappa\approx C\sqrt s\). A partial cell of width \(d\) then contributes

\[
\int_0^dC\sqrt s\,ds=\tfrac23C\,d^{3/2}=\tfrac23\,\kappa(d)\,d .
\]

Second, \(\kappa=0\) in the conduction region would let the first arrival spread there at no cost and hide the later ones, so that region is given a very large \(\kappa\) during the march. This does not remove the spreading entirely. Since \(\kappa\) also vanishes on the contour itself, a path can creep along just inside it at a cost that tends to zero with the grid step, and the exact least action is the same at every point of the conduction contour. The smallest arrival value is unaffected. Larger values found elsewhere on the contour depend on the grid: they belong to direct paths only where creeping is the costlier route. The path itself is recovered by descending \(S\) from the best arrival point.

## A double-gate GaAs example

The source and drain planes are \(T_x=16\) nm apart. The body is 40 nm thick, with gates at \(y=\pm h_b\), \(h_b=20\) nm, and paths are confined to the body. The energy \(E\) lies 0.02 eV below the source valence edge and 0.20 eV above the drain conduction edge. The mass is \(0.07\,m_0\), so \(k_0=1.615\) nm\(^{-1}\). An acceptor layer of density \(N=2.5\times10^{19}\) cm\(^{-3}\) fills \(5<x<9\) nm and is taken as fully depleted.

With \(q>0\) the elementary charge and \(\phi\) the potential, \(E_v=\text{const}-q\phi\), so \(\nabla^2w=q\nabla^2\phi\). Poisson's equation with charge density \(-qN\) and permittivity \(\epsilon=12.9\,\epsilon_0\) gives

\[
\nabla^2w=\frac{q^2N}{\epsilon}=c=0.0351\ \text{eV/nm}^2
\]

inside the layer and zero outside. A solution is

\[
w=-0.02+sx+D(x)+G\sin\frac{\pi x}{T_x}\,\frac{\cosh(\pi y/T_x)}{\cosh(\pi h_b/T_x)}
\]

in eV, with \(x,y\) in nm. The layer term \(D\) is zero before the layer, \(c(x-5)^2/2\) inside it and \(c[8+4(x-9)]\) beyond it. The drain condition \(w(T_x)=1.62\) eV fixes \(s\):

\[
s=\frac{1.62+0.02-36c}{16}=0.0236\ \text{eV/nm}.
\]

In the gate term the second derivatives along \(x\) and \(y\) cancel, so it adds no charge. It vanishes at both contacts and is symmetric about the mid-plane. Its amplitude is set to \(G=0.45\) eV at the surface and falls to 0.018 eV at \(y=0\). This prescribes one smooth surface potential; a particular metal gate and insulator would add other harmonics.

The shortest join was found by comparing distances between all pairs of points on the two contours, sampled every 0.05 nm in \(y\). The least action was found by marching.

| Path | Length (nm) | \(M\) | \(S\) | \(e^{-2S}\) |
|---|---:|---:|---:|---:|
| Shortest join, at the gate | 13.29 | 0.387 | 8.31 | \(6.0\times10^{-8}\) |
| Least action, mid-plane | 14.01 | 0.333 | 7.53 | \(2.9\times10^{-7}\) |

For the least-action path, \(k_0LM=1.6152\times14.014\times0.3325=7.53\). It is 5.5% longer than the shortest join, but its mean factor is 14% smaller. The ratio of exponentials is \(e^{2(8.311-7.527)}=4.8\).

The slopes at the contacts explain the lengths. At \(x=0\) the slope of \(w\) is \(s\) plus \(\pi/T_x\) times the local gate amplitude: 0.112 eV/nm at the gate and 0.027 at mid-plane. At the drain it is \(s+4c=0.164\) minus the same gate contribution: 0.076 and 0.160 eV/nm. Dividing the energy offsets by these slopes estimates the parts of the channel that are already allowed:

\[
L_{\rm gate}\approx16-\frac{0.02}{0.112}-\frac{0.20}{0.076}=13.2\ \text{nm},\qquad
L_{\rm mid}\approx16-\frac{0.02}{0.027}-\frac{0.20}{0.160}=14.0\ \text{nm}.
\]

The gate shortens the join because it brings the conduction contour forward from the drain.

The actions are ordered differently mainly because of the stretch before the acceptor layer. At \(x=5\) nm, \(w=-0.02+5s+0.831\,G_y\), where \(G_y\) is the local gate amplitude. This gives 0.11 eV at mid-plane and 0.47 eV at the gate. The corresponding values of \(\sqrt{u(1-u)}\) are 0.27 and 0.47. The mid-plane path has covered several nanometres at small \(\kappa\); on the gate path \(\kappa\) is already close to its midgap value. Compared with the straight mid-plane line, the straight line at the gate costs 1.49 more in \(S\) before the layer and 0.78 more inside it, but 1.44 less beyond it.

## Why refining the shortest join is not enough

The best direct path that ends at the gate, meaning one that does not creep along the conduction contour, has \(S=8.16\) on the 0.05 nm grid and starts at \(y=17.5\) nm, so it runs obliquely. Near the source \(w<E_g/2\), where a smaller \(w\) lowers \(\kappa\), and moving away from the gate lowers \(w\). Near the drain \(w>E_g/2\) and the preference is reversed.

A minimization over broken lines with nine adjustable depths, started at the gate, stopped at essentially this path, again with \(S=8.16\). Started 4 nm from the mid-plane, it reached 7.53. Local improvement of the shortest join therefore recovers 0.15 of the 0.78 excess in \(S\) and misses the better route. Marching compares all routes on the grid.

The marched least action is 7.539, 7.529 and 7.527 for steps of 0.2, 0.1 and 0.05 nm. For this smooth potential, with a best path that runs straight along a grid axis, a step of 0.2 nm changes \(e^{-2S}\) by less than 3% relative to the finest grid. Oblique paths and strongly curved fronts need their own grid study.

## How far the exponent can be trusted

Integrating the one-dimensional two-band wave equation along the mid-plane profile, continued linearly beyond the contacts, gives \(-\ln T=15.13\) once the continuation is long enough (15.12 if it is cut 20 nm before the source and 8 nm past the drain), while \(2S=15.05\). With this continuation the leading exponential is about 8% above the computed transmission. The close agreement depends on the contacts: if the bands are flat beyond them instead, \(-\ln T=14.57\), and the transmission is about 1.6 times the leading exponential.

In two dimensions the scalar equation \(\eta^2\nabla^2\psi=\kappa^2\psi\) has the same eikonal limit as \(\eta\to0\). It was solved by finite differences with \(\psi=1\) on the valence side, \(\psi=0\) on the conduction side and zero normal derivative at the body surfaces. At \(x=10\) nm and \(y=0,10,20\) nm, the largest difference between \(-\eta\ln\psi\) and \(S\) is 0.36 for \(\eta=0.5\) and 0.18 for \(\eta=0.25\). The difference falls roughly in proportion to \(\eta\), as expected of a factor outside the exponential. This supports the marched \(S\) as the exponent; it does not supply the two-band prefactor at \(\eta=1\).

The factor 4.8 is accordingly a ratio of leading exponentials at one energy, not of currents. A current also needs prefactors, transverse motion and an integral over energy.

The energy matters here. Lower \(E\) by 0.05 eV with the potential held fixed. The straight mid-plane line shrinks from 14.01 to 12.47 nm, because its valence contour slides along the flat stretch, and \(S\) falls to 6.80. The straight line at the gate has length 13.44 nm and \(S=8.38\). The mid-plane line is now both shorter and lower in action, so these two lines no longer show a conflict. Across the 0.22 eV window between the source valence edge and the drain conduction edge, the shortest join lies at the gate only in the top fifth, until \(E\) is lowered by a little over 0.02 eV. There the ratio of exponentials runs from about 3 to 8. At lower energies the shortest join is the mid-plane line itself and its action is smaller, down to 5.8 at the bottom of the window. The conflicting energies carry about 2% of the sum of \(e^{-2S}\) over the window, and that sum differs between the shortest join and the mid-plane line by only about 1%. The example shows that the paths can differ, not that the setting changes the current of this device appreciably.

## Relation to a real GaAs device

The gap, mass and permittivity are rough room-temperature values for GaAs. The acceptor density is high but within reach of p-type doping. The peak mid-plane field, 1.6 MV/cm, is far above the rough bulk breakdown field of 0.4 MV/cm. An electron tunnelling at \(E\) gains at most 0.20 eV beyond the gap, too little to ionize across 1.42 eV; this does not exclude breakdown by hotter carriers.

Real devices break the assumption of full depletion. With the source Fermi level 0.05 eV above \(E\), at 300 K and with a hole mass of \(0.5\,m_0\), a single correction of the mid-plane potential for mobile holes raises \(S\) from 7.53 to 7.57. Mobile electrons near the drain were not included. Heavy doping also narrows the gap. A uniform narrowing of 0.05 eV, with \(w\) and \(m\) held fixed, gives 7.23 at mid-plane and 7.90 on the straight line at the gate, so the order remains in that case. If instead the valence edge rises by 0.05 eV with the conduction edge fixed, the shortest join itself moves to the mid-plane and the conflict disappears. A mass of \(0.08\,m_0\) raises every \(S\) by 7%. The acceptors are about 3.2 nm apart in the plane of the layer, comparable with its thickness, so a smooth layer is a doubtful description of any one device. The effect of that graininess on \(S\) was not calculated.

## Guidance for the setting

- Use the shortest join when the field is uniform across the gap, or when the shorter candidate is also steeper at every \(u\). In a nearly uniform field the two actions are close, but even a small relative difference in \(S\) matters when \(2S\) is large.
- Use least action when doping layers, gate edges or several gates give competing paths different profiles. Compare \(LM\), not \(L\).
- Repeat the path search at each energy, since the contours move.
- If only shortest joins are available, treat the result as a lower bound on the leading exponential of this model. Integrating \(\kappa\) along a few other lines can expose a poor bound but cannot certify a good one. Here the straight mid-plane line exposes it, while the straight lines at \(y=15\) and 20 nm do not.
- When two actions are close, do not rank currents by the exponent alone. In the example they differ by 0.78: the path ordering at that energy is clear at leading order, but the current ratio needs a wave calculation and an integral over energy.
